# Detailed balance and the displaced Bose distribution

**Conventions.** A large periodic crystal has phonon modes of angular frequency $\omega>0$ and wave vector $\mathbf q$ in the first Brillouin zone, the set of points at least as close to the origin as to any other reciprocal lattice vector. The uniform translations, with $\omega=0$, are left out. A weak cubic anharmonic term couples three distinct modes: in a merging, phonons 1 and 2 disappear and phonon 3 appears; a splitting is the reverse. Mean occupations are $n_i$, modes are uncorrelated, and $\beta=1/k_BT$.

## Problem 1: Selection rules and rates

Find the conservation laws and the net rate of merging.

**Solution.** In the golden rule, energy conservation gives
$$\omega_3=\omega_1+\omega_2 .$$

Shifting the three displacements by a lattice vector $\mathbf R$ multiplies the merging amplitude by $e^{i\mathbf Q\cdot\mathbf R}$, with $\mathbf Q=\mathbf q_1+\mathbf q_2-\mathbf q_3$. The amplitude therefore contains $S=\sum_{\mathbf R}e^{i\mathbf Q\cdot\mathbf R}$. With periodic boundary conditions, relabelling the cells by a primitive vector $\mathbf a_j$ gives $S=e^{i\mathbf Q\cdot\mathbf a_j}S$. Hence $S=0$ unless $e^{i\mathbf Q\cdot\mathbf a_j}=1$ for all three $j$, which means that $\mathbf Q$ is a reciprocal lattice vector:
$$\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G .$$
The process is normal if $\mathbf G=0$ and umklapp if $\mathbf G\neq0$.

The operator $a_3^\dagger a_1a_2$ has a squared matrix element $n_1n_2(n_3+1)$ between number states. Its adjoint gives $(n_1+1)(n_2+1)n_3$ for splitting. The coupling is Hermitian, so both directions share one coefficient $W\ge0$. For uncorrelated modes the same products hold for the means, and the net merging rate is $WJ$ with
$$J=n_1n_2(n_3+1)-(n_1+1)(n_2+1)n_3 .$$

## Problem 2: Detailed balance and the relaxation factor

Show that $J=0$ in equilibrium. Then find the rate at which a small excess in mode 3 decays through this process while modes 1 and 2 stay in equilibrium.

**Solution.** For any $n_i>0$ define $x_i=\ln[(n_i+1)/n_i]$, so that $n_i=1/(e^{x_i}-1)$. The ratio of the two terms in $J$ is
$$\frac{n_1n_2(n_3+1)}{(n_1+1)(n_2+1)n_3}=e^{x_3-x_1-x_2}. \tag{A}$$
Hence $J=0$ exactly when $x_1+x_2=x_3$. The Bose distribution has $x_i=\beta\hbar\omega_i$, and energy conservation supplies this equality.

The triple product cancels when $J$ is expanded:
$$J=n_1n_2-(1+n_1+n_2)n_3 .$$
Setting $J=0$ gives
$$1+n_1+n_2=\frac{n_1n_2}{n_3}. \tag{B}$$
Since $\dot n_3=WJ$, an excess $\delta n_3$ obeys $\delta\dot n_3=-W(1+n_1+n_2)\,\delta n_3$. The decay rate is $W(1+n_1+n_2)$.

## Problem 3: A drifting solution

Let $\omega\ge s|\mathbf q|$ for every mode, with a speed $s>0$. For a constant velocity $\mathbf u$ with $|\mathbf u|<s$, consider
$$n=\frac{1}{e^{\beta\hbar(\omega-\mathbf q\cdot\mathbf u)}-1}.$$
Show that normal processes leave it unchanged, and that to first order in $\mathbf u$ it carries crystal momentum along $\mathbf u$.

**Solution.** For $\mathbf q\ne0$, $\omega-\mathbf q\cdot\mathbf u\ge(s-|\mathbf u|)|\mathbf q|>0$. For $\mathbf q=0$ the difference is $\omega>0$. Every occupation is thus positive and finite.

Now $x_i=\beta\hbar(\omega_i-\mathbf q_i\cdot\mathbf u)$, and the two conservation laws give
$$x_3-x_1-x_2=\beta\hbar(\mathbf q_1+\mathbf q_2-\mathbf q_3)\cdot\mathbf u=\beta\hbar\,\mathbf G\cdot\mathbf u . \tag{C}$$
For $\mathbf G=0$ this is zero, so $J=0$ by (A). Each normal process balances separately, and the normal part of the collision term vanishes in every mode.

Let $n^0$ be the occupation at $\mathbf u=0$. To first order,
$$n=n^0+\beta\hbar(\mathbf q\cdot\mathbf u)\,n^0(n^0+1).$$
Because $\omega(-\mathbf q)=\omega(\mathbf q)$, the $n^0$ term cancels in the total crystal momentum $\mathbf P=\sum\hbar\mathbf q\,n$, summed over a set of wave vectors symmetric under $\mathbf q\to-\mathbf q$. What remains is
$$\mathbf P\cdot\mathbf u=\beta\hbar^2\sum(\mathbf q\cdot\mathbf u)^2n^0(n^0+1),$$
which is positive if any mode has $\mathbf q\cdot\mathbf u\neq0$.

## Problem 4: What umklapp does to the drift

Evaluate $J$ for $\mathbf G\ne0$ in the displaced distribution, and find the sign of the resulting change of $\mathbf P\cdot\mathbf u$.

**Solution.** Let $g=\beta\hbar\,\mathbf G\cdot\mathbf u$. Equations (A) and (C) give
$$J=(n_1+1)(n_2+1)n_3\,(e^{g}-1). \tag{D}$$
This vanishes if $\mathbf G\cdot\mathbf u=0$ and is nonzero otherwise. An umklapp process whose $\mathbf G$ is perpendicular to the drift therefore also balances.

One merging changes the crystal momentum by $\hbar(\mathbf q_3-\mathbf q_1-\mathbf q_2)=-\hbar\mathbf G$. The process contributes
$$\frac{d(\mathbf P\cdot\mathbf u)}{dt}=-W\hbar\,\mathbf G\cdot\mathbf u\,(n_1+1)(n_2+1)n_3\,(e^{g}-1)\le0,$$
because $e^g-1$ has the sign of $\mathbf G\cdot\mathbf u$. Contributions from different processes cannot cancel. If at least one process has $W>0$ and $\mathbf G\cdot\mathbf u\neq0$, the full collision term is nonzero and reduces $\mathbf P\cdot\mathbf u$.

## Problem 5: The energy needed for umklapp

Keep the premise $\omega\ge s|\mathbf q|$. Find a lower bound on $\omega_3$ in an umklapp process, and evaluate it for a face-centred cubic lattice with cube edge $a$ and two atoms per primitive cell.

**Solution.** Energy conservation and the triangle inequality give
$$2\omega_3=\omega_1+\omega_2+\omega_3\ge s\left(|\mathbf q_1|+|\mathbf q_2|+|\mathbf q_3|\right)\ge s|\mathbf G| .$$
With $G_0$ the length of the shortest nonzero $\mathbf G$, this means $\omega_3\ge sG_0/2$.

The reciprocal lattice vectors are $(2\pi/a)(-h+k+l,\;h-k+l,\;h+k-l)$ with integer $h,k,l$. The three components in brackets have equal parity. Their squares sum to at least 3 if they are odd, and to at least 4 if they are even and not all zero. The vector $(-1,1,1)$ attains 3, so $G_0=2\pi\sqrt3/a$.

Define a Debye wave number $q_D$ by a sphere that holds one wave vector per atom. The cube contains 8 atoms, so
$$\frac{a^3}{(2\pi)^3}\,\frac{4\pi}{3}q_D^3=8,\qquad q_D=\frac{2(6\pi^2)^{1/3}}{a},\qquad \frac{G_0}{q_D}=\frac{\pi\sqrt3}{(6\pi^2)^{1/3}} .$$
Let the Debye temperature $\Theta$ define a reference speed $v$ through $k_B\Theta=\hbar vq_D$. The bound becomes
$$\frac{\hbar\omega_3}{k_B}\ge T_U=\frac{s}{v}\,\frac{\Theta}{2}\,\frac{G_0}{q_D}. \tag{E}$$

## Problem 6: Diamond below 150 K

Use the compiled values for diamond: TO frequency 1332 cm$^{-1}$ (arXiv:cond-mat/0412643) and $\Theta=$ 2250 K (M. Råsander 2015), both listed without a temperature and taken here as constant. The TO value is taken as the frequency at $\mathbf q=0$. The model further uses an assumed $s/v=$ 0.5 and an assumed drift $|\mathbf u|/v=$ 0.001.

(a) Suppose the TO phonon splits into two phonons of half its frequency and opposite wave vectors. How far does heating to 150 K raise the decay rate of Problem 2 at constant $W$?
(b) Bound the equilibrium occupation of phonon 3 in umklapp processes.
(c) Compare normal and umklapp processes in the drifting distribution at 150 K.

**Solution.** (a) Here $\mathbf q_1+\mathbf q_2=0=\mathbf q_3$, so the process is normal. The half-frequency phonons have $\hbar\omega_1/k_BT=$ 6.39 and $n_1=n_2=$ 0.00168. The factor $1+n_1+n_2=1+2n_1$ tends to 1 as $T\to0$. At 150 K it is larger by 0.337 percent, and below 150 K by less, since $n_1$ falls on cooling. Identity (B) gives the same factor as $n_1^2/n_3$, with $n_3=$ 2.83 × 10⁻⁶.

(b) The ratio $G_0/q_D$ is 1.40, and (E) gives $T_U=$ 785 K for the model. Since $n$ decreases with frequency,
$$n_3\le\frac{1}{e^{T_U/T}-1}.$$
The right side is 0.00535 at 150 K and 2.84 × 10⁻⁵ at half that temperature. It decreases on cooling, so the first value bounds $n_3$ throughout the range below 150 K.

(c) The drift satisfies $|\mathbf u|<s$, so the displaced distribution is allowed. Normal processes have $g=0$: merging and splitting balance, and the drift persists under them. For an umklapp process with $|\mathbf G|=G_0$ and $\mathbf G$ parallel to $\mathbf u$,
$$g=\frac{\Theta}{T}\,\frac{G_0}{q_D}\,\frac{|\mathbf u|}{v}=\ 0.0209 .$$
By (A), merging then exceeds splitting by the fraction $e^g-1$, which is 2.12 percent. Each net merging removes crystal momentum $\hbar G_0$ along the drift. In this model of diamond, the drift is thus damped by umklapp processes with $\mathbf G\cdot\mathbf u\ne0$, and each of them involves a phonon 3 whose equilibrium occupation obeys the bound in (b).